# The trace rule for a polycrystal's permittivity is an upper bound

## Definitions and conventions

A polycrystal consists of grains of one crystal in different orientations. The crystal has principal permittivities $\varepsilon_1,\varepsilon_2,\varepsilon_3$, so the local tensor is

$$
\varepsilon(\mathbf x)=R(\mathbf x)\,\mathrm{diag}(\varepsilon_1,\varepsilon_2,\varepsilon_3)\,R^{T}(\mathbf x),
$$

where $R$ is a rotation, constant inside each grain. The response is static, linear and local, and the tensor is real, symmetric and positive. The grain boundaries carry no free charge and no second phase. In Gaussian units $\mathbf D=\varepsilon\mathbf E$ and the energy density is $\mathbf E\cdot\varepsilon\mathbf E/8\pi$. The number $\varepsilon$ equals the relative permittivity of SI.

Angle brackets denote the volume average over a large periodic cell. An applied mean field $\mathbf E_0$ produces

$$
\mathbf E=\mathbf E_0+\nabla u,\qquad \nabla\cdot\mathbf D=0,\qquad \langle\mathbf D\rangle=\varepsilon^*\mathbf E_0,
$$

with $u$ continuous and periodic. The last relation defines the effective tensor $\varepsilon^*$. If it is isotropic, $\varepsilon^*=e\,I$, the material has a single permittivity $e$. The trace rule is the claim that $e$ equals

$$
m=\frac{\varepsilon_1+\varepsilon_2+\varepsilon_3}{3}.
$$

This is the average of $\varepsilon(\mathbf x)$ over uniformly distributed orientations. The effective permittivity, however, relates the average of a product, $\langle\varepsilon\mathbf E\rangle$, to $\langle\mathbf E\rangle$. It equals the average of $\varepsilon$ if the field does not vary from grain to grain.

## A counter-example

Take a crystal with principal values 50, 50 and 20, for which $m=40$. Stack equally thick layers of two orientations, with layer normal $z$:

$$
A=\mathrm{diag}(50,50,20),\qquad B=\mathrm{diag}(20,50,50).
$$

$B$ is $A$ turned by $90^\circ$ about $y$. The tangential components $E_x,E_y$ are continuous across the layers and therefore uniform. Averaging $D_x=\varepsilon_{xx}E_x$ gives $\varepsilon^*_{xx}=(50+20)/2=35$, and likewise $\varepsilon^*_{yy}=50$. Along the normal it is $D_z$ that is uniform, so $\langle E_z\rangle=D_z\langle1/\varepsilon_{zz}\rangle$ and

$$
\varepsilon^*_{zz}=\frac{2}{1/20+1/50}=28.571 .
$$

The field in the $A$ layers is $50/20=2.5$ times that in the $B$ layers: it is largest where the permittivity is smallest. The stack has

$$
\frac{\mathrm{tr}\,\varepsilon^*}{3}=\frac{35+50+28.571}{3}=37.857 .
$$

The stack is still anisotropic. It can be made isotropic by further layering that preserves its trace. Let a material have the tensor $\mathrm{diag}(a,b,c)$. Stack it along $x$ with a copy turned by $90^\circ$ about $x$, whose tensor is $\mathrm{diag}(a,c,b)$. The normal component is $a$ in both layers, so the harmonic average is again $a$. The tangential components are arithmetic averages:

$$
\mathrm{diag}(a,b,c)\;\to\;\mathrm{diag}(a,q,q),\qquad q=\frac{b+c}{2}.
$$

Now stack the result along $y$ with a copy turned about $y$. The result is $\mathrm{diag}(\tfrac{a+q}{2},q,\tfrac{a+q}{2})$. The trace is unchanged, and the difference between the two distinct values has fallen from $|a-q|$ to $|a-q|/2$. Continue with $x$ and $y$ in turn. Each step again finds two equal values and one different value, and halves their difference. The layers of each step must be much thicker than those of the previous one, so that the earlier structure acts as a homogeneous material. In the limit the tensor is isotropic, with permittivity $(a+b+c)/3$.

Applied to the stack of $A$ and $B$, this construction gives an isotropic polycrystal with $e=37.857$. Applied to the original crystal, it gives another with $e=40$. After eight steps the second has principal values 39.92, 40.04 and 40.04, with a spread of $30/2^8=0.117$.

Both polycrystals have the same average tensor $\langle\varepsilon\rangle=40\,I$ in the limit, because each step replaces $\langle\varepsilon\rangle$ by the average of itself and its turned copy. The trace of the crystal tensor therefore does not determine the permittivity of an isotropic polycrystal. These textures are ordered. Independently oriented grains need the general argument below.

## The correct statement

For every arrangement of grains satisfying the stated assumptions,

$$
\frac{\mathrm{tr}\,\varepsilon^*}{3}\le m .
$$

For an isotropic polycrystal this means

$$
\frac{3}{1/\varepsilon_1+1/\varepsilon_2+1/\varepsilon_3}\;\le\; e\;\le\;\frac{\varepsilon_1+\varepsilon_2+\varepsilon_3}{3}.
$$

The upper bound cannot be lowered without information about the arrangement, since the second layered texture approaches it. For independent, uniformly random orientations of an anisotropic crystal, the inequality is strict with probability one.

## Proof of the upper bound

Let $w$ be any continuous periodic function. Then

$$
\langle\nabla w\cdot\mathbf D\rangle=0. \tag{1}
$$

To see this, write $\nabla w\cdot\mathbf D=\nabla\cdot(w\mathbf D)-w\,\nabla\cdot\mathbf D$ in each grain. The last term vanishes. The first becomes surface integrals, which cancel between neighbouring grains because $w$ and the normal component of $\mathbf D$ are continuous, and cancel between opposite cell faces by periodicity.

Equation (1) with $w=u$ gives the energy in terms of $\varepsilon^*$:

$$
\langle\mathbf E\cdot\varepsilon\mathbf E\rangle
=\mathbf E_0\cdot\langle\mathbf D\rangle+\langle\nabla u\cdot\mathbf D\rangle
=\mathbf E_0\cdot\varepsilon^*\mathbf E_0 .
$$

Now change the true field by $\nabla w$. Since $\varepsilon$ is symmetric,

$$
\langle(\mathbf E+\nabla w)\cdot\varepsilon(\mathbf E+\nabla w)\rangle
=\mathbf E_0\cdot\varepsilon^*\mathbf E_0+2\langle\nabla w\cdot\mathbf D\rangle+\langle\nabla w\cdot\varepsilon\nabla w\rangle .
$$

The middle term is zero by (1), and the last is not negative. At fixed mean field, the true field thus has the least energy. Choosing $w=-u$ turns the trial field into the uniform field $\mathbf E_0$:

$$
\mathbf E_0\cdot\langle\varepsilon\rangle\mathbf E_0
=\mathbf E_0\cdot\varepsilon^*\mathbf E_0+\langle\nabla u\cdot\varepsilon\nabla u\rangle. \tag{2}
$$

Apply (2) with $\mathbf E_0$ equal to each Cartesian unit vector, let $u_j$ be the corresponding potentials, and add. A rotation does not change a trace, so $\mathrm{tr}\langle\varepsilon\rangle=3m$, and

$$
\frac{\mathrm{tr}\,\varepsilon^*}{3}=m-\frac13\sum_{j=1}^{3}\langle\nabla u_j\cdot\varepsilon\nabla u_j\rangle\le m. \tag{3}
$$

The trace rule errs by the energy of the field fluctuations, averaged over the three directions of the applied field, apart from the factor $1/8\pi$. No isotropy or randomness was needed.

## When equality holds

Equality in (3) requires $\nabla u_j=0$ for all three directions, because $\varepsilon$ is positive. Then $\mathbf D=\varepsilon\mathbf E_0$, and continuity of its normal component between grains $a$ and $b$ demands $\mathbf n\cdot(\varepsilon_a-\varepsilon_b)\mathbf E_0=0$ for every $\mathbf E_0$. Hence

$$
(\varepsilon_a-\varepsilon_b)\,\mathbf n=0 \tag{4}
$$

on every boundary. Conversely, if (4) holds everywhere, the uniform field satisfies all the field equations. Layers with tensors $\mathrm{diag}(50,20,50)$ and $\mathrm{diag}(20,50,50)$ and normal $z$ obey (4). Their effective values are 35, 35 and 50, with trace 120 as in the crystal. The stack of $A$ and $B$ violates (4) and loses trace.

For independent orientations, fix grain $a$ and the normal $\mathbf n$. Condition (4) requires $\mathbf n\cdot\varepsilon_b\mathbf n$ to take one prescribed value. In the crystal axes of grain $b$, $\mathbf n$ is a uniformly random unit vector with polar cosine $\mu$ and azimuth $\varphi$. Label the largest principal value $\varepsilon_3$. Then

$$
\mathbf n\cdot\varepsilon_b\mathbf n=g(\varphi)+[\varepsilon_3-g(\varphi)]\mu^2,\qquad
g=\varepsilon_1\cos^2\varphi+\varepsilon_2\sin^2\varphi .
$$

For an anisotropic crystal $g=\varepsilon_3$ at isolated azimuths at most. At every other azimuth no more than two values of $\mu$ give the prescribed number. Such orientations have zero probability, so the inequality is strict.

## Proof of the lower bound

Let $\mathbf D_0=\langle\mathbf D\rangle$ and $\mathbf d=\mathbf D-\mathbf D_0$. The field $\mathbf d$ has zero mean and zero divergence. Inserting $\mathbf D_0=\mathbf D-\mathbf d$,

$$
\mathbf D_0\cdot\langle\varepsilon^{-1}\rangle\mathbf D_0
=\langle\mathbf D\cdot\mathbf E\rangle-2\langle\mathbf d\cdot\mathbf E\rangle+\langle\mathbf d\cdot\varepsilon^{-1}\mathbf d\rangle .
$$

The first term is $\mathbf D_0\cdot\mathbf E_0=\mathbf D_0\cdot(\varepsilon^*)^{-1}\mathbf D_0$. The second vanishes because $\langle\mathbf d\rangle\cdot\mathbf E_0=0$ and, as in (1), $\langle\mathbf d\cdot\nabla u\rangle=0$. The third is not negative. Summing over three directions of $\mathbf D_0$ gives $\mathrm{tr}(\varepsilon^*)^{-1}\le\sum_i1/\varepsilon_i$. For an isotropic polycrystal the left side is $3/e$, which gives the lower bound. For the values 50, 50 and 20 it is $3/(2/50+1/20)=33.3$.

## Weak anisotropy

Write $\varepsilon=mI+\delta\varepsilon(\mathbf x)$, with principal deviations $\delta_i=\varepsilon_i-m$ small compared with $m$. To first order, $\nabla\cdot\mathbf D=0$ becomes $m\nabla^2u=-\nabla\cdot(\delta\varepsilon\,\mathbf E_0)$. For the Fourier component with wave vector $\mathbf k=k\hat{\mathbf k}$,

$$
-mk^2u_{\mathbf k}=-i\mathbf k\cdot\delta\varepsilon_{\mathbf k}\mathbf E_0
\;\Rightarrow\;
(\nabla u)_{\mathbf k}=i\mathbf k\,u_{\mathbf k}=-\frac{\hat{\mathbf k}\,(\hat{\mathbf k}\cdot\delta\varepsilon_{\mathbf k}\mathbf E_0)}{m}.
$$

To second order the loss in (3) is $\tfrac m3\sum_j\langle|\nabla u_j|^2\rangle$, or

$$
\Delta=\frac1{3m}\sum_{\mathbf k\ne0}|\delta\varepsilon_{\mathbf k}\hat{\mathbf k}|^2 .
$$

Let $\chi_g(\mathbf x)$ be one in grain $g$ and zero elsewhere, so $\delta\varepsilon_{\mathbf k}=\sum_g\chi_{g,\mathbf k}\delta_g$, where $\delta_g$ is the deviation tensor of the grain. Orientations are independent and $\delta_g$ averages to zero, so cross terms between grains vanish. The orientation average of $\hat{\mathbf k}\cdot\delta_g^2\hat{\mathbf k}$ is $\sum_i\delta_i^2/3$ for every $\hat{\mathbf k}$. Finally $\sum_{\mathbf k\neq0}|\chi_{g,\mathbf k}|^2=f_g-f_g^2$, where $f_g$ is the volume fraction of the grain, and the sum over many small grains tends to one. Therefore

$$
e\simeq m-\frac{\delta_1^2+\delta_2^2+\delta_3^2}{9m}. \tag{5}
$$

At this order the grain shapes drop out of $\mathrm{tr}\,\varepsilon^*/3$, provided the orientations are independent of each other and of the shapes. Single components still depend on shape when elongated grains are aligned. For a field along $z$ the loss is weighted by the orientation average of $(\hat{\mathbf k}\cdot\delta_g\hat{\mathbf z})^2/m$, which is $\sum_i\delta_i^2/10m$ for $\hat{\mathbf k}\perp z$ and $2\sum_i\delta_i^2/15m$ for $\hat{\mathbf k}\parallel z$; its average over all directions of $\hat{\mathbf k}$ is the loss in (5). With $\delta_i=(10,10,-20)$ the loss is $600/360=1.67$, giving $e\simeq38.3$. For a sample of 64 cubic grains with these deviations reduced tenfold, a numerical field solution gave a loss of 0.0170, against 0.0171 from the Fourier sum for the same sample.

## An estimate at finite anisotropy

Beyond second order the bounds leave an interval, and a single value needs a model. Consider a spherical grain of radius $r_0$ in a medium of permittivity $e$. In the grain's principal axes take the potential $-\mathbf E_{\rm in}\cdot\mathbf x$ inside and $-\mathbf E_0\cdot\mathbf x+\mathbf p\cdot\mathbf x/r^3$ outside. Continuity gives $\mathbf p/r_0^3=\mathbf E_0-\mathbf E_{\rm in}$. The outside normal displacement is $e\,\mathbf n\cdot(\mathbf E_0+2\mathbf p/r_0^3)$. Equating it to the inside value for every $\mathbf n$ gives

$$
\varepsilon_iE_{{\rm in},i}=e(3E_{0,i}-2E_{{\rm in},i})
\;\Rightarrow\;
E_{{\rm in},i}=\frac{3e}{2e+\varepsilon_i}E_{0,i}.
$$

The self-consistent estimate requires the orientation average of $\mathbf E_{\rm in}$ to equal $\mathbf E_0$, hence $\sum_i e/(2e+\varepsilon_i)=1$. For principal values $p,p,c$, multiplying out gives

$$
2e(2e+c)+e(2e+p)=(2e+p)(2e+c)
\;\Rightarrow\; 2e^2-pe-pc=0,
$$

whose positive root is

$$
e=\frac{p+\sqrt{p^2+8pc}}4=\frac{50+\sqrt{10500}}4=38.1 .
$$

The trace rule exceeds this estimate by 4.9%.

Three random samples of 64 cubic grains were also solved with finite elements. Their continuous trial potentials give upper estimates of each sample's $\mathrm{tr}\,\varepsilon^*/3$, by the least-energy property. The mean fell from 38.43 to 38.21 and 38.13 as the elements per grain edge increased from 2 to 4 and 8. On the finest mesh the samples lay between 38.09 and 38.20, all below 40. The agreement with the spherical-grain estimate is no finer than this scatter. For a more anisotropic crystal, with values 90, 30 and 10, one such sample, with four elements per grain edge, gave an upper estimate of 35.5 against a trace rule of 43.3. The trace rule is therefore too high by at least about 22% for this sample.

## A thin film between electrodes

In a capacitor $u$ vanishes on both plates, so (1) with $w=u$ still holds. The same argument gives $k_{\rm film}\le\langle\varepsilon_{zz}\rangle$ for plates normal to $z$. For random orientations the expected value of the right side is $m$.

If each grain spans the film and is much wider than the thickness $t$, the uniform field satisfies both the plate conditions and the equations inside the grain. Disturbances start at the side boundaries and, being clamped to zero on both plates, die out over a distance of order $t$. They occupy a volume fraction of order $t/(\text{width})$, so the film approaches the upper bound.

Numerical samples show the trend. For an 8 nm film of cubic grains, $k_{\rm film}/\langle\varepsilon_{zz}\rangle$ was 0.986, 0.974 and 0.963 for one, two and four grains through the thickness. Multiplied by 40, these ratios give about 39.4, 38.9 and 38.5. In another set, one grain thick, widening the grains from one to four thicknesses at unchanged orientations raised the ratio from 0.983 to 0.995. These are upper estimates for finite samples on a mesh of four elements per cube edge. The two sets give 0.986 and 0.983 for the same geometry, so the third digit lies within the scatter between samples.

## Reading the numbers for a zirconia-like film

The values 50 and 20 are rough figures in the regime of tetragonal zirconia. With $k_{\rm SiO_2}=3.9$, the equivalent oxide thickness of 8 nm is $8\times3.9/k$ nm: 0.780 nm for the trace rule and 0.819 nm for the self-consistent value. The capacitance per area, $k/4\pi t$ in Gaussian units, is 4.43 and 4.22 µF/cm² respectively. An interfacial oxide of 0.5 nm in series raises the two thicknesses to 1.280 and 1.319 nm, and the trace rule then overestimates the capacitance by 3.0%.

Real films break several assumptions by comparable or larger amounts. If grains span the film and are at least as wide as it is thick, the model value moves back towards 40. Columns much narrower than the film thickness keep most of the loss, because the plates then alter the field only near the electrodes. Their limit is the value along long columns, slightly above the estimate for equiaxed grains: at second order the loss is $600/400=1.5$ instead of 1.67. Full texture would give 20 with all $c$ axes normal to the film, or 50 with all of them in the plane. Raising the perpendicular crystal value by 10% raises the self-consistent estimate by 7.4%; the same change of the parallel value raises it by 2.5%. Temperature drift of the crystal values enters in the same way. Disordered walls 0.25 nm wide with $k=20$, repeated every 4 nm around cubes of permittivity 38.1, lower the computed value to 34.2, a change of −10%. An error of 5% in the trace rule can thus be hidden by other uncertainties, and a measured permittivity above or below 40 does not by itself test the theorem.

With 1 V across the zirconia alone, the mean field is 1.25 MV/cm. If the 0.5 nm oxide is in series and the total is 1 V, the zirconia takes only about 0.62 V, while the field in the oxide is about 7.6 MV/cm and must be checked separately. The figures below are for the zirconia alone. In one bulk sample the 99th percentile of the local field was 1.44 times the mean, or 1.80 MV/cm here, below a rough breakdown field of 4 MV/cm. The remaining 1% of the volume has higher fields, especially near grain edges, so this comparison does not exclude local breakdown. Direct tunnelling through a barrier $\phi=1.4$ eV with effective mass $m_t=0.3$ electron masses, both rough, has the semiclassical exponent

$$
\frac2\hbar\int_0^t\!\sqrt{2m_t(\phi-eVx/t)}\,dx
=\frac{4t\sqrt{2m_t}}{3\hbar eV}\left[\phi^{3/2}-(\phi-eV)^{3/2}\right]=42.0,
$$

where $e$ is now the elementary charge and $V$ the bias. The transmission is about $6\times10^{-19}$. This does not include leakage through traps.

The proof also marks its own limits. With a lossy, complex permittivity the energy form is no longer real and positive, and the inequality does not follow. Charge collecting at grain boundaries breaks the continuity of normal $\mathbf D$ used in (1). A second phase changes $\mathrm{tr}\langle\varepsilon\rangle$, so the crystal trace must be replaced by the volume average over all phases. The full set of computed values is in the numerical output.

## Computed values

```
Crystal permittivity, perpendicular / parallel: 50 / 20
Trace rule (upper bound): 40.000
Lower bound: 33.333
Self-consistent estimate: 38.117
Trace rule excess over this estimate: 4.94 %
Second-order loss, formula: 1.667
Second-order loss, Fourier samples: 1.673
Second-order permittivity: 38.333
Weak-case loss, field solution / Fourier: 0.01696 / 0.01709
Equal-normal layers, xx yy zz: [35. 35. 50.]
Unequal-normal layers, xx yy zz: [35.    50.    28.571]
Unequal-normal layers, trace/3: 37.857
Repeated layering, steps: 8
Repeated layering, principal values: [39.9219 40.0391 40.0391]
Repeated layering, spread: 0.1172
Bulk samples: 3, each with 64 cubic grains
Bulk mean, 2 elements per grain edge: 38.427
Bulk mean, 4 elements per grain edge: 38.212
Bulk mean, 8 elements per grain edge: 38.134
Bulk samples at finest mesh: [38.092 38.199 38.111]
Bulk mean, mesh-extrapolated estimate: 38.108
Biaxial test crystal: [90. 30. 10.]
Biaxial trace rule / field solution: 43.333 / 35.525
Film thickness: 8.0 nm
Film 1 grains thick: k/mean_zz 0.9857, scaled k 39.43
Film 2 grains thick: k/mean_zz 0.9737, scaled k 38.95
Film 4 grains thick: k/mean_zz 0.9625, scaled k 38.50
Same grains, width/thickness 1: k/mean_zz 0.9833
Same grains, width/thickness 4: k/mean_zz 0.9949
SiO2 reference permittivity: 3.9
EOT, trace: 0.7800 nm; C/A 4.427 uF/cm2
EOT, self-consistent: 0.8185 nm; C/A 4.219 uF/cm2
EOT, lower: 0.9360 nm; C/A 3.689 uF/cm2
Interface oxide: 0.50 nm
Total EOT, trace / self-consistent: 1.2800 / 1.3185 nm
Capacitance overestimate with interface: 3.01 %
Estimate change for +10 % perpendicular value: 7.39 %
Estimate change for +10 % parallel value: 2.51 %
Full texture, c axis normal / in plane: k 20 / 50
Grain period / wall width: 4.00 / 0.25 nm; wall k 20
With grain walls, field solution / linear: 34.192 / 33.695
Change due to grain walls: -10.30 %
Bias: 1.0 V; mean field: 1.250 MV/cm
Bulk-sample local field, 99th percentile / mean: 1.437
Corresponding local field: 1.797 MV/cm
Rough breakdown field: 4.0 MV/cm
Tunnel barrier / mass: 1.4 eV / 0.3 m
Tunnel exponent / transmission: 42.01 / 5.70e-19
```
